Dear colleague,

The dose that coats the end of a blind pore to a chosen coverage follows from one integral, whose limits fix how the dose scales with depth, sticking probability and target coverage.

Take a straight, isothermal pore of length L and volume-to-wall-area ratio a, with x measured from the floor. The precursor has density n, mean thermal speed v and constant diffusion coefficient D. The wall has K sites per unit area, each binding one molecule irreversibly. At coverage θ the sticking probability is b(1 − θ), and the floor consumes nothing. The pore starts empty and bare, and the mouth is held at density n₀ for a time t, so that the wall flux there is F = n₀v/4. With t′ the running time,

∂n/∂t′ = D ∂²n/∂x² − (bvn/4a)(1 − θ),
K ∂θ/∂t′ = (bvn/4)(1 − θ).

These equations contain a length λ = √(4aD/(bv)) and a time t₀ = K/(bF). In the variables w = x/λ, τ = t′/t₀ and c = n/n₀ they read

δ ∂c/∂τ = ∂²c/∂w² − c(1 − θ),   ∂θ/∂τ = c(1 − θ).   (1)

Three dimensionless groups remain: the Thiele modulus h = L/λ, the dose s = bFt/K, and δ = an₀/K, the ratio of gas molecules in a filled pore to wall sites.

Define the local dose u = ∫c dτ. The second equation of (1) gives θ = 1 − exp(−u), and the time integral of the first gives

u″ = 1 − exp(−u) + δc,   (2)

with primes denoting d/dw. The quasi-steady model drops δc, and I adopt it from here on. That term also vanishes once the pore has drained through a mouth held at zero density, so the results hold for any δ if you read the coverage after such a purge.

Let θₑ be the end coverage, q = 1 − θₑ and y = −ln q. The boundary conditions are u = y and u′ = 0 at the floor, and u = s at w = h. Multiplying (2) by u′ and integrating from the floor gives u′² = 2Φ(u), where

Φ(u) = u − y + exp(−u) − exp(−y).

Separating variables,

h = ∫ from y to s of du/√(2Φ(u)).   (3)

The singularity at u = y is integrable, and the integral rises from zero without bound as s grows, so each h and y determine one dose. Integrating (2) along the pore gives the mean coverage, ⟨θ⟩ = √(2Φ(s))/h.

Since Φ is the integral of 1 − exp(−u) from y, and this integrand lies above θₑ and below both 1 and u, equation (3) implies

θₑh²/2 ≤ s − y ≤ h²/2,   s ≤ y cosh h.   (4)

You can use these bounds at any h and y. Four limits sharpen them.

Small h, fixed y. Write (2) as u″ = 1 − q exp[−(u − y)], expand u in even powers of w, match coefficients and set w = h:

s = y + θₑh²/2 + θₑq h⁴/24 + θₑq(1 − 4θₑ)h⁶/720 + O(h⁸).   (5)

The leading pulse time, Ky/(bF), is that of a flat surface and contains neither L nor D. The mouth coverage is 1 − exp(−s), so the ratio of end to mouth coverage is 1 − qh²/2 + O(h⁴).

Large h, fixed y. Insert 1 = dΦ/du + exp(−u) in the numerator of (3). The first part integrates directly, leaving

h = √(2Φ(s)) + C − R,
C = ∫ from y to ∞ of exp(−u) du/√(2Φ(u)).

Here R is the same integral as C but taken from s to ∞. Because Φ increases, R is less than exp(−s)/√(2Φ(s)). Solving for s,

s = y + q + (h − C)²/2 + O(exp(−s)).   (6)

The leading dose is h²/2, with relative correction −2C/h. The leading pulse time is KL²/(2aDn₀), from which both the sticking probability and the target have dropped out. Since h(1 − ⟨θ⟩) = C − R, the sites still empty in a deep pore are equivalent to a bare stretch of wall of length Cλ.

Small y, fixed h. Put u = y cosh w + y²f(w). At second order f″ − f = −(cosh² w)/2, with f and f′ zero at the floor. The solution is f = −(cosh w − 1)(cosh w + 2)/6, so

s = y cosh h − y²(cosh h − 1)(cosh h + 2)/6 + O(y³).   (7)

At large h the second term relative to the first tends to (y cosh h)/6. The exponential growth of dose with depth therefore requires y cosh h ≪ 1. For small y it ends near h = ln(2/y), where the mouth dose is of order one and the mouth starts to saturate.

Large y, fixed h. Now q is small. Put u = y + w²/2 − qB(w). At first order B″ = exp(−w²/2), with B and B′ zero at the floor, which gives

s = y + h²/2 − qB(h) + O(q²),
B(h) = h√(π/2) erf(h/√2) − 1 + exp(−h²/2).   (8)

As B″ ≤ 1, this correction is at most a fraction q of h²/2. Comparison with (6) shows that C tends to q√(π/2). In this limit each further tenfold reduction of the bare fraction at the end costs you an additional ln 10 in s, whatever the depth.

I place the crossover between reaction control and diffusion control at the modulus h* for which the pore needs twice the flat-surface dose, s = 2y. It is the integral (3) from y to 2y, and (4) confines it:

√(2y) ≤ h* ≤ √(2y/θₑ),   h* ≥ arccosh 2.

By (7), h* tends to arccosh 2 = 1.32 as y → 0. At large y the two bounds merge into √(2y), so a deep pore returns to reaction control when the target exceeds y ≈ h²/2. A pore with h below arccosh 2 is under reaction control for every target.

To compare pores of different depth you can use the local exponent ν = d ln s/d ln h at fixed y. Equation (3) gives ds/dh = √(2Φ(s)), hence

ν = h²⟨θ⟩/s.

Because h ∝ L√b and t = sK/(bF), the pulse time varies locally as L^ν and as b^(ν/2 − 1), with the other quantities fixed. The exponent starts as θₑh²/y at small h and tends to 2 at large h.

For your SiO₂ coating, the target of 90 percent end coverage means y = 2.30259, C = 0.131 and h* = 2.23. The crossover lies between the bounds 2.15 and 2.26. The doses and exponents are:

h      s from (3)    y + θₑh²/2    s from (6)    ν
0.1    2.3071        2.3071        2.4031        0.00390
1      2.7560        2.7526        2.7803        0.331
3      6.5183        6.3526        6.5185        1.32
10     51.102        47.303        51.102        1.93

At your modulus h = 0.1 the quadrature gives s = 2.30709. In (5) the h² term contributes 0.00450 and the h⁴ term 3.75 × 10⁻⁷. The dose exceeds the flat-surface value by 0.195 percent, and by (4) no choice of target raises that excess above 0.500 percent. When the end reaches the target, the mouth is 90.045 percent covered.

To put this in seconds, take a model SiO₂ half-cycle in a cylinder of diameter d, with a = d/4 and the Knudsen coefficient D = vd/3. Then h = (L/d)√(3b). For an ideal gas of molecular mass m at pressure p and temperature T, n₀ = p/(k_B T) and v = √(8k_B T/(πm)). I assume b = 10⁻⁵, K = 2 nm⁻², d = 100 nm, m = 200 amu, T = 500 K and p = 50 Pa, so the following numbers belong to this model.

They give λ = 18.3 μm, t₀ = 0.480 s and δ = 9.1 × 10⁻⁵. Your modulus corresponds to L = 1.83 μm, an aspect ratio of 18.3. The required pulse is 1.108 s, against 1.105 s on a flat surface, and the exposure pt is 55.4 Pa s. The pore would have to be 22.3 times deeper, an aspect ratio of 407, before diffusion doubled the flat-surface pulse time.